# Static polarizability of a linear rotor and the J=0 level

## 1. The two lowest levels

A linear molecule of fixed length carries a dipole moment $\mu$ along its axis and rotates freely. Its levels are $E_J=BJ(J+1)$, each with $2J+1$ states labelled by $M$, the projection of the angular momentum on the field direction. Here $B$ is an energy, equal to $1/(2I)$ in Hartree atomic units for a moment of inertia $I$. These units are used until numbers are needed. A weak static field $F$ along $z$ adds $-\mu F\cos\theta$ to the Hamiltonian.

Take the ground state first. Since $Y_{00}$ is constant and $\cos\theta\,Y_{00}=Y_{10}/\sqrt3$, the field couples $J=0$ to one state only, with squared matrix element $1/3$. That state lies higher by $2B$. Second-order perturbation theory gives

$$\Delta E_{00}=-\frac{\mu^2F^2/3}{2B}=-\frac{\mu^2F^2}{6B}.$$

The polarizability $\alpha$ of a state is defined by $\Delta E=-\tfrac12\alpha F^2$, so $\alpha_{00}=\mu^2/(3B)$.

Now take $J=1$. The state with $M=0$ is coupled upward to $J=2$, with squared element $4/15$ and gap $4B$, and downward to $J=0$, with squared element $1/3$ and gap $2B$. A higher neighbour pushes a level down, and a lower neighbour pushes it up:

$$\Delta E_{10}=\frac{\mu^2F^2}{B}\left(-\frac1{15}+\frac16\right)=+\frac{\mu^2F^2}{10B},\qquad \alpha_{10}=-\frac{\mu^2}{5B}.$$

The states $M=\pm1$ have no partner in $J=0$. Their squared element to $J=2$ is $1/5$, so $\Delta E=-\mu^2F^2/(20B)$ and $\alpha_{1,\pm1}=+\mu^2/(10B)$. The three polarizabilities add up to

$$-\frac15+\frac1{10}+\frac1{10}=0 .$$

Each $J=1$ state responds to the field, but the equally populated level as a whole does not. The same happens for every $J>0$, and it leads to

$$\boxed{\alpha(T)=\frac{\mu^2}{3BZ},\qquad Z=\sum_{J=0}^\infty(2J+1)e^{-BJ(J+1)/kT}.}$$

The assumptions are a rigid linear rotor without angular momentum about its axis, thermal equilibrium, and a field weak enough for linear response. The formula covers orientation only; the electronic polarizability is added separately.

## 2. Why zero-field populations suffice

The thermal dipole is $-\partial A/\partial F$, where $A=-kT\ln Z(F)$ is the free energy, and therefore $\alpha=-\partial^2A/\partial F^2$ at $F=0$. Write the energy of state $n$ as $E_n+a_nF+b_nF^2$ and let $\beta=1/kT$. To second order,

$$Z(F)=\sum_n e^{-\beta E_n}\left[1-\beta a_nF-\beta b_nF^2+\tfrac12\beta^2a_n^2F^2\right].$$

Taking the logarithm, with $\ln(1+u)=u-u^2/2$ and angle brackets for zero-field thermal averages, gives

$$A(F)=A(0)+\langle a\rangle F+\left[\langle b\rangle-\tfrac12\beta\left(\langle a^2\rangle-\langle a\rangle^2\right)\right]F^2 .$$

Hence

$$\alpha=-2\langle b\rangle+\beta\left(\langle a^2\rangle-\langle a\rangle^2\right).$$

The second term describes permanent dipoles of the states, whose populations shift in proportion to $F$. The linear rotor has none. The field conserves $M$, and at fixed $M$ no two levels coincide, so ordinary perturbation theory applies. The function $\cos\theta$ is odd under inversion while $|Y_{JM}|^2$ is even, so $a_n=0$. What remains is the average of the state polarizabilities $\alpha_{JM}=-2b_{JM}$ with zero-field populations. The field does change the populations, but only at order $F^2$. Multiplied by induced dipoles of order $F$, this enters the total dipole at order $F^3$.

## 3. Matrix elements

The associated Legendre functions obey, for $M\ge0$ and $x=\cos\theta$,

$$(2J+1)\,xP_J^M=(J-M+1)P_{J+1}^M+(J+M)P_{J-1}^M .$$

So $\cos\theta$ changes $J$ by one. The normalized angular function is $N_{JM}P_J^M$, with $N_{JM}^2$ proportional to $(2J+1)(J-M)!/(J+M)!$. The matrix element to $J+1$ is therefore $\frac{J-M+1}{2J+1}\,\frac{N_{JM}}{N_{J+1,M}}$, and

$$\frac{N_{JM}^2}{N_{J+1,M}^2}=\frac{2J+1}{2J+3}\;\frac{J+M+1}{J-M+1}.$$

Squaring and multiplying,

$$\langle J{+}1,M|\cos\theta|J,M\rangle^2=\frac{(J+1)^2-M^2}{(2J+1)(2J+3)} .$$

This depends on $M^2$, so it holds for negative $M$ too. The downward element follows on replacing $J$ by $J-1$.

## 4. Polarizability of a single state

The gaps are $E_{J+1}-E_J=2B(J+1)$ and $E_J-E_{J-1}=2BJ$. With $\alpha_{JM}=-2b_{JM}$, the factor 2 cancels the 2 in the gaps, and for $J>0$

$$\alpha_{JM}=\frac{\mu^2}{B}\left[\frac{(J+1)^2-M^2}{(J+1)(2J+1)(2J+3)}-\frac{J^2-M^2}{J(2J-1)(2J+1)}\right].$$

Over the common denominator $J(J+1)(2J-1)(2J+1)(2J+3)$ the numerator is

$$J(2J-1)\left[(J+1)^2-M^2\right]-(J+1)(2J+3)\left[J^2-M^2\right].$$

The coefficient of $M^2$ is $-(2J^2-J)+(2J^2+5J+3)=3(2J+1)$. The rest is $J(J+1)\left[(2J-1)(J+1)-J(2J+3)\right]=-J(J+1)(2J+1)$. The factor $2J+1$ cancels, leaving

$$\alpha_{JM}=\frac{\mu^2}{B}\,\frac{3M^2-J(J+1)}{J(J+1)(2J-1)(2J+3)}\qquad(J>0).$$

For $J=2$ the values for $|M|=0,1,2$ are $-1/21$, $-1/42$ and $+1/21$ in units of $\mu^2/B$. Diagonalization in a small field gives $-0.0476$, $-0.0238$ and $0.0476$.

The negative sign at $M=0$ has a classical meaning. For large $J$ the formula gives $\alpha_{J0}\approx-\mu^2/(4BJ^2)=-\mu^2/(4E)$. A classical rotor turning in a plane that contains the field has $\tfrac12I\dot\theta^2=E+\mu F\cos\theta$. The time it spends near an angle is proportional to

$$\frac1{\dot\theta}\propto1-\frac{\mu F\cos\theta}{2E}.$$

The average of $\cos^2\theta$ round the circle is $1/2$, so the mean dipole is $-\mu^2F/(4E)$. The rotor is slowest, and so stays longest, where it points against the field.

## 5. The sum over M

Since $\sum_M M^2=J(J+1)(2J+1)/3$, the sum of $3M^2-J(J+1)$ over the $2J+1$ states vanishes. The reason shows more clearly if the upward and downward couplings are kept apart. The total upward strength is

$$S_J=\sum_{M=-J}^{J}\frac{(J+1)^2-M^2}{(2J+1)(2J+3)} .$$

The sum of the numerators is

$$(2J+1)(J+1)\left[(J+1)-\frac J3\right]=\frac{(2J+1)(J+1)(2J+3)}3,$$

so $S_J=(J+1)/3$. The downward strength is $S_{J-1}=J/3$. Each strength is proportional to its own gap:

$$\frac{S_J}{2B(J+1)}=\frac1{6B},\qquad\frac{S_{J-1}}{2BJ}=\frac1{6B}.$$

The neighbour above pushes the level down by exactly as much, in total, as the neighbour below pushes it up. Only $J=0$ has no neighbour below, and it keeps the full $2\mu^2/(6B)=\mu^2/(3B)$.

All states of a level have the same zero-field population, so the levels with $J>0$ drop out of the thermal average. The single state with $J=0$ has population $1/Z$, which gives the boxed formula. As a test, the free energy was computed by diagonalization at $\mu F=0.02B$ for $kT/B=0.2$, 1, 5 and 13. Its curvature agrees with the formula to a relative $2.4\times10^{-5}$ at worst.

## 6. What "only J=0" does and does not mean

The statement belongs to a sum sorted by levels. The same response can be sorted by pairs of coupled levels. Let $p_J=e^{-BJ(J+1)/kT}/Z$ be the population of one state. The coupling between $J$ and $J+1$ enters once with $+p_J$, as the upper neighbour of $J$, and once with $-p_{J+1}$, as the lower neighbour of $J+1$:

$$\alpha=\sum_{J=0}^\infty\frac{2\mu^2S_J}{2B(J+1)}(p_J-p_{J+1})=\frac{\mu^2}{3B}\sum_{J=0}^\infty(p_J-p_{J+1})=\frac{\mu^2p_0}{3B}.$$

The sum telescopes to $p_0=1/Z$. In this sorting every pair contributes, and the pair $(0,1)$ has the share $1-e^{-2B/kT}$. Suppose the rotationally excited molecules were removed and the others stayed in $J=0$. The total response of the sample would be unchanged, but the response per remaining molecule would rise to $\mu^2/(3B)$. If the remaining molecules then returned to equilibrium at $T$, each would again have the polarizability $\alpha(T)$, and the total would be smaller than at the start by the factor $p_0$.

## 7. Cold and warm limits

For $kT\ll B$, the first excited level gives $Z\approx1+3e^{-2B/kT}$, and

$$\alpha\approx\frac{\mu^2}{3B}\left(1-3e^{-2B/kT}\right).$$

The polarizability levels off at $\mu^2/(3B)$, whereas the classical value $\mu^2/(3kT)$ diverges.

For $kT\gg B$, set $y=B/kT$ and $f(J)=(2J+1)e^{-yJ(J+1)}$. The Euler–Maclaurin formula reads

$$Z=\int_0^\infty f\,dJ+\frac{f(0)}2-\frac{f'(0)}{12}+\frac{f'''(0)}{720}-\dots$$

The integral is $1/y$, because $(2J+1)\,dJ$ is the differential of $J(J+1)$. Further, $f(0)=1$, $f'(0)=2-y$ and $f'''(0)=-12y+O(y^2)$. Later terms start at order $y^2$. Therefore

$$Z=\frac1y+\frac12-\frac16+\frac y{12}-\frac y{60}+O(y^2)=\frac1y+\frac13+\frac y{15}+O(y^2),$$

$$\alpha=\frac{\mu^2}{3kT}\left(1-\frac{B}{3kT}+\dots\right).$$

The leading term is the Curie law. The $J=0$ population falls as $B/kT$ while its polarizability is $\mu^2/(3B)$, so $B$ cancels.

## 8. A worked case at 300 K

Take round model values $\mu=1.8$ D and $B=2$ meV. In laboratory units $\mu^2$ is replaced by $\mu^2/(4\pi\varepsilon_0)=2022.2$ meV Å$^3$, and $\alpha$ becomes a volume. At 300 K, $kT=25.85$ meV and $Z=13.265$, so

$$\alpha=\frac{2022.2}{3\times2\times13.265}\ \text{Å}^3=25.41\ \text{Å}^3,$$

or 171.5 atomic units. The $J=0$ state holds 7.54 % of the molecules and has a polarizability of 337.0 Å$^3$; the product is the same 25.41 Å$^3$. In the pair sorting, $(0,1)$ supplies 14.3 %.

| $T$ (K) | $Z$ | $\alpha$ (Å$^3$) | Curie (Å$^3$) |
|---|---|---|---|
| 5 | 1.000 | 336.9 | 1564.5 |
| 20 | 1.299 | 259.4 | 391.1 |
| 77 | 3.672 | 91.8 | 101.6 |
| 300 | 13.265 | 25.4 | 26.1 |
| 400 | 17.572 | 19.2 | 19.6 |

At 300 K the result lies 2.55 % below the Curie value; the leading correction $B/(3kT)$ is 2.58 %.

## 9. Where the conditions fail

**Strong field.** At 1 MV/cm, which is 1 V across 10 nm, $\mu F=3.75$ meV. This exceeds $B$, and second-order perturbation theory is no longer accurate for the ground state taken singly: it gives an induced dipole of $0.625\mu$, while diagonalization gives $0.464\mu$. The thermal response at 300 K is still nearly linear, because $\mu F/kT=0.145$ is small. Classically the mean of $\cos\theta$ is the Langevin function $L(x)=\coth x-1/x=x/3-x^3/45+\dots$ with $x=\mu F/kT$. The relative loss is $x^2/15=0.140$ %, and diagonalization gives 0.136 %. At 5 K neither $\mu F/kT$ nor $\mu F/B$ is small, and the linear formula should not be used at this field.

**Stretching.** A real bond lengthens as it rotates. With $E_J=BJ(J+1)-DJ^2(J+1)^2$ the gap becomes $2B(J+1)-4D(J+1)^3$. To first order in $D$, strength over gap is

$$\frac{S_J}{E_{J+1}-E_J}=\frac1{6B}\left[1+\frac{2D}B(J+1)^2\right].$$

The upward and downward parts now differ by $\frac1{6B}\frac{2D}B(2J+1)$. Summed with the Boltzmann factors, the levels with $J>0$ supply $2D(Z-1)/B$ relative to $J=0$. For a rough $D=2\times10^{-4}$ meV this is 0.245 %; the full level sum gives 0.247 %. With the dipole moment held fixed, the total $\alpha$ changes by only 0.013 %, since $Z$ grows as well and lowers the $J=0$ part.

**Nonlinear molecules.** Here the field can also couple states of equal $J$, and the contributions from $J-1$ and $J+1$ in general no longer cancel. Consider an asymmetric top with rough moisture-like constants 3.5, 1.8 and 1.1 meV and the same dipole along the middle axis. From $J=0$ the field reaches the $J=1$ state with no angular momentum about the dipole axis, at energy $3.5+1.1=4.6$ meV. The ground state thus has polarizability $2\mu^2/(3\times4.6\ \text{meV})=293$ Å$^3$. With $Z=89.77$ it supplies 3.26 Å$^3$, or 12.9 % of the computed total of 25.31 Å$^3$. The rest comes from $J>0$. The total nevertheless lies close to the linear rotor's, because both are within 3 % of the Curie value; that they agree to 0.4 % is due to the constants chosen. Classically, the kinetic energy integrates out of the orientational distribution whatever the shape, and $\mu^2\langle\cos^2\theta\rangle/kT=\mu^2/(3kT)$. Nuclear-spin weights are left out.

## 10. A dipole held at a pore wall

Let a wall favour one direction through an energy $-W\cos\theta_w$, where $\theta_w$ is measured from that direction, and let $C(W)=\langle\cos\theta_w\rangle$ at $F=0$. A field along the preferred direction changes $W$ to $W+\mu F$, so the response is $\mu^2\,dC/dW$. A weak transverse field leaves the length of the total orienting vector unchanged to first order and tilts it by $\mu F/W$. The mean dipole $\mu C$ tilts with it, and the response is $\mu^2C/W$. For random wall directions the average is

$$\alpha_w=\frac{\mu^2}3\left(\frac{2C}W+\frac{dC}{dW}\right).$$

Classically $C=L(w)$ with $w=W/kT$. Inserting $\coth w=L+1/w$ into $L'=1-\coth^2w+1/w^2$ gives $L'=1-L^2-2L/w$, so that

$$\alpha_w=\frac{\mu^2}{3kT}\left(1-L^2\right).$$

A dipole well aligned by this single well has little freedom left to respond. For $W=200$ meV at 300 K, $w=7.74$ and $L=0.871$, and the classical value is 6.31 Å$^3$. Diagonalization gives 6.22 Å$^3$, which is 0.245 of the free rotor's value. Enlarging the basis from a highest $J$ of 40 to 50 changes this by a relative $1.3\times10^{-14}$.

## 11. Moisture in a porous low-k film

The model dipole is close to that of a water molecule, roughly 1.9 D, and $B$ lies within the range of water's rotational constants. Water is not linear, which by the estimate above matters little for the static value at 300 K. The electronic part, with a rough input of 1.5 Å$^3$, would add 5.9 %. Moisture in a film breaks the assumption of free rotation: adsorbed molecules are held by the surface and by each other. The wall model includes only the hold of the surface, which there lowers $\alpha$ by a factor of about four. That factor depends on the choice of $W$: the ratio to the free value is 0.45 at 100 meV and 0.13 at 400 meV. It depends even more on the shape of the well, and a real site need not have a single well or free rotation about the preferred direction. For a two-sided well $-W\cos^2\theta_w$ the mean dipole vanishes at $F=0$, and the equilibrium response averaged over wall directions is not reduced: at $W=200$ meV it is 25.4 Å$^3$, most of it from flips between the two wells. The cold entries of the table illustrate the formula, not a vapour that would persist in pores at those temperatures.

For a dilute set of dipoles with number density $n$, the orientational susceptibility is $4\pi n\alpha$, with $\alpha$ as a volume. At 10 Torr and 300 K, $n=3.22\times10^{-4}$ nm$^{-3}$. With $\alpha=0.0254$ nm$^3$, the pore gas has

$$\chi=4\pi\times3.22\times10^{-4}\times0.0254=1.03\times10^{-4}.$$

A chosen density of one wall-held dipole per nm$^3$ gives $\chi=0.078$, although each dipole responds four times more weakly. For these dipoles alone, the Lorentz local field, which replaces $\chi$ by $\chi/(1-\chi/3)$, raises this by 2.7 %. The polarizable solid around them is left out here and can matter much more: if it shares the same Lorentz field and has permittivity $\varepsilon=2.5$, a small $\chi$ adds about $\chi(\varepsilon+2)^2/9=2.25\chi$ to the permittivity. The factor depends on the local-field model; for a dipole in an empty spherical cavity it is $[3\varepsilon/(2\varepsilon+1)]^2=1.56$. In this model, then, free vapour has a negligible effect on the permittivity, while held molecules matter through their density. At densities near that of liquid water neighbouring dipoles orient one another, and the dilute estimate no longer applies.

The result is also a static one. The first rotational line of the free model rotor lies at $2B/h=0.967$ THz, and the field must vary slowly on that scale. Held molecules may reorient far more slowly, and their response at a circuit's frequency needs a relaxation model. The full set of computed values is in the numerical output.

## Values computed for the example and the checks

```
STATE POLARIZABILITIES, unit mu^2/B, from finite field
J=0 |M|=0: 0.3333
J=1 |M|=0: -0.2000
J=1 |M|=1: 0.1000
J=2 |M|=0: -0.0476
J=2 |M|=1: -0.0238
J=2 |M|=2: 0.0476
largest |sum over M|, J=1..4: 1.9e-06 mu^2/B
worst relative error of thermal formula: 2.4e-05
MODEL ROTOR
dipole: 1.8 D; B: 2.0 meV
mu^2/(4 pi eps0): 2022.2 meV A^3
first line 2B/h: 0.967 THz
T=5 K: Z=1.0003, alpha=336.95 A^3, Curie=1564.48 A^3
T=20 K: Z=1.2993, alpha=259.40 A^3, Curie=391.12 A^3
T=77 K: Z=3.6724, alpha=91.78 A^3, Curie=101.59 A^3
T=300 K: Z=13.2646, alpha=25.41 A^3, Curie=26.07 A^3
T=400 K: Z=17.5719, alpha=19.18 A^3, Curie=19.56 A^3
zero-temperature alpha: 337.04 A^3
AT 300 K
kT: 25.852 meV; J=0 population 1/Z: 7.539 %
alpha: 25.409 A^3 = 171.47 atomic units
alpha below Curie value by: 2.55 %
share of pair (0,1) in pair view: 14.34 %
NEGLECTED EFFECTS AT 300 K
field: 1.0 MV/cm; mu*F: 3.747 meV
saturation: 0.136 %
Langevin estimate of saturation: 0.140 %
centrifugal constant D: 2.0e-04 meV
J>0 relative to J=0, nonrigid: 0.247 %
change of alpha, nonrigid: 0.0134 %
electronic part (rough input): 1.5 A^3
electronic part / alpha: 5.9 %
top constants: 3.5, 1.8, 1.1 meV
top: Z=89.77, alpha=25.314 A^3
top: share of J=0: 12.90 %
top: relative basis shift, Jmax 26 to 30: 1.2e-14
wall orienting energy W: 200 meV
wall-bound alpha: 6.221 A^3; classical: 6.305 A^3
wall-bound / free alpha: 0.2448
wall: relative basis shift, Jmax 40 to 50: 1.3e-14
DILUTE SUSCEPTIBILITY AT 300 K
pore gas: 10 Torr, density 3.219e-04 nm^-3
pore gas susceptibility: 1.028e-04
wall-bound density: 1.0 nm^-3
wall-bound susceptibility: 0.0782
Lorentz local-field increase: 2.68 %
```
